**Merging minima of a symmetric mixed-valence pair**

The program follows the minima of the lower adiabatic curve for coupling $V$, total reorganisation energy $\lambda$ and medium coordinate $y$, whose uncoupled wells lie at $y=\pm1$. It asserts that two minima at $y=\pm\sqrt{1-(2V/\lambda)^2}$ exist for the tested couplings below $\lambda/2$, and a single one at $y=0$ for those at or above it. Energies from matrix diagonalisation are compared with the formulas for barrier, curvature, charge imbalance, bond order and vertical gap, at two values of $\lambda$. Further assertions cover several modes, thermal energy, a small site bias, a symmetric mode that changes the coupling, and a bridge level. For $\lambda=1$ eV the output places the threshold at 0.500 eV. The barrier equals $kT$ at 0.340 eV at 298.15 K, and the vibronic ground-state density becomes single-peaked at 0.412 eV for a 0.05 eV quantum. With a bridge level 2 eV above the sites, the threshold for half the vertical gap falls to 0.390 eV.

## Numerical verification

```python
"""
Result under test: in the two-state model with constant coupling and
harmonic wells of equal stiffness, a symmetric mixed-valence pair has two
charge-localised minima on its lower adiabatic curve when 2V < lam, and one
shared minimum when 2V >= lam.
lam : total reorganisation energy (eV)    V : electronic coupling (eV)
y   : medium coordinate, uncoupled wells at y = +1 and y = -1
p   : charge imbalance between the sites  s : bond order, 2*c0*c1
Energies are in eV. In the vibronic part hbar = 1, so mass is in 1/eV.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize, minimize_scalar


def pair_matrix(y, V, lam=1.0, bias=0.0):
    y = np.asarray(y, dtype=float)
    h = np.zeros(y.shape + (2, 2))
    h[..., 0, 0] = lam * (y - 1)**2 / 4 - bias / 2
    h[..., 1, 1] = lam * (y + 1)**2 / 4 + bias / 2
    h[..., 0, 1] = h[..., 1, 0] = -V
    return h


def lower(y, V, lam=1.0, bias=0.0):
    return np.linalg.eigvalsh(pair_matrix(y, V, lam, bias))[..., 0]


def deepest(surface):
    """Position of the lowest point with y >= 0, from energies alone."""
    grid = np.linspace(0.0, 1.5, 301)
    centre = grid[np.argmin(surface(grid))]
    step = grid[1] - grid[0]
    found = minimize_scalar(lambda u: float(surface(u)), method="bounded",
                            bounds=(centre - step, centre + step),
                            options={"xatol": 1e-10})
    return abs(found.x)


def curvature(surface, y, step=1e-3):
    return float(surface(y + step) - 2 * surface(y)
                 + surface(y - step)) / step**2


def electronic_state(y, V, lam=1.0):
    energies, vectors = np.linalg.eigh(pair_matrix(y, V, lam))
    c0, c1 = vectors[:, 0]
    return c0**2 - c1**2, 2 * c0 * c1, energies[1] - energies[0]


def barrier(V, lam=1.0):
    y_min = deepest(lambda u: lower(u, V, lam))
    return float(lower(0.0, V, lam) - lower(y_min, V, lam))


# Follow the minima, for two reorganisation energies
couplings = (0.10, 0.20, 0.30, 0.40, 0.49, 0.50, 0.60)
table = []
for lam in (1.0, 0.7):
    for ratio in couplings:
        V = ratio * lam
        curve = lambda u: lower(u, V, lam)
        y_min = deepest(curve)
        p, s, gap = electronic_state(y_min, V, lam)
        localised = ratio < 0.5
        y_formula = np.sqrt(1 - 4 * ratio**2) if localised else 0.0
        # the well is quartic at threshold, so rounding blurs its position
        tolerance = 1e-3 if ratio == 0.5 else 1e-5
        assert abs(y_min - y_formula) < tolerance
        assert abs(p - y_min) < tolerance
        assert abs(s - min(1.0, 2 * V / lam)) < 1e-5
        assert abs(gap - max(lam, 2 * V)) < 1e-5
        scan = curve(np.linspace(-1.5, 1.5, 601))
        count = np.sum((scan[1:-1] < scan[:-2]) & (scan[1:-1] < scan[2:]))
        assert count == (2 if localised else 1)
        height = barrier(V, lam)
        expected = (lam - 2 * V)**2 / (4 * lam) if localised else 0.0
        assert abs(height - expected) < 1e-9
        if localised:
            assert abs(float(curve(y_min)) + V**2 / lam) < 1e-9
            well = curvature(curve, y_min)
            assert abs(well - lam / 2 * (1 - 4 * V**2 / lam**2)) < 1e-4
        middle = curvature(curve, 0.0)
        assert abs(middle - lam / 2 * (1 - lam / (2 * V))) < 1e-4
        gain = electronic_state(1e-4, V, lam)[0] / 1e-4
        assert abs(gain - lam / (2 * V)) < 1e-4
        if lam == 1.0:
            table.append((V, y_min, (1 - p) / 2, s, max(0.0, height),
                          gap, gain, middle))

lam = 1.0
quartic = float(lower(0.05, 0.5) - lower(0.0, 0.5)) / 0.05**4
assert abs(quartic - lam / 16) < 1e-3
assert abs(float(lower(0.4, 0.3) - lower(0.4, -0.3))) < 1e-13

# Fix the electronic state first, then relax the medium
for angle in (0.3, 0.9, 1.4):
    vector = np.array([np.cos(angle / 2), np.sin(angle / 2)])
    relaxed = minimize_scalar(
        lambda u: vector @ pair_matrix(u, 0.3) @ vector).fun
    s = np.sin(angle)
    assert abs(relaxed - (lam * s**2 / 4 - 0.3 * s)) < 1e-9

# Several modes sharing the same total reorganisation energy
parts = np.array([0.5, 0.3, 0.2])


def many_modes(modes, V):
    drive = parts @ modes / 2
    electronic = np.linalg.eigvalsh([[-drive, -V], [-V, drive]])[0]
    return parts @ (1 + modes**2) / 4 + electronic


mode_result = minimize(many_modes, [0.9, 0.1, 0.5], args=(0.3,)).x
assert np.max(np.abs(mode_result - 0.8)) < 1e-3
shared_result = minimize(many_modes, [0.9, 0.1, 0.5], args=(0.6,),
                         options={"gtol": 1e-7}).x
assert np.max(np.abs(shared_result)) < 1e-3

# Thermal blurring
temperature = 298.15
kT = const.k * temperature / const.e
V_thermal = brentq(lambda V: barrier(V) - kT, 0.1, 0.49)
assert abs(V_thermal - (lam / 2 - np.sqrt(lam * kT))) < 1e-6

# Quantum nuclei: complete two-state vibronic problem on a sinc grid
quantum = 0.05
mass = lam / (2 * quantum**2)


def vibronic(V, half=40):
    index = np.arange(-half, half + 1)
    step = 3.0 / half
    y = index * step
    diff = index[:, None] - index[None, :]
    safe = np.where(diff == 0, 1, diff)
    sign = np.where(diff % 2 == 0, 1.0, -1.0)
    kinetic = np.where(diff == 0, np.pi**2 / 3, 2 * sign / safe**2)
    kinetic = kinetic / (2 * mass * step**2)
    slope = np.where(diff == 0, 0.0, sign / safe) / step
    unit = np.eye(len(y))
    h = np.block([[kinetic + np.diag(lam * (y - 1)**2 / 4), -V * unit],
                  [-V * unit, kinetic + np.diag(lam * (y + 1)**2 / 4)]])
    levels, states = np.linalg.eigh(h)
    density_bend = 0.0
    for part in (states[:len(y), 0], states[len(y):, 0]):
        first = slope[half] @ part
        second = -2 * mass * (kinetic[half] @ part)
        density_bend += 2 * (first**2 + part[half] * second) / step
    return levels, density_bend


assert abs(vibronic(0.0)[0][0] - quantum / 2) < 1e-9
weak = vibronic(1e-4)[0]
weak_formula = 2e-4 * np.exp(-lam / (2 * quantum))
assert abs((weak[1] - weak[0]) / weak_formula - 1) < 0.01
levels = vibronic(0.2)[0]
splitting = levels[1] - levels[0]
V_quantum = brentq(lambda V: vibronic(V)[1], 0.2, 0.5, xtol=1e-9)
V_quantum_fine = brentq(lambda V: vibronic(V, 60)[1], 0.2, 0.5, xtol=1e-9)
grid_shift = abs(V_quantum_fine - V_quantum)
assert grid_shift < 1e-6
assert V_quantum < lam / 2

# Small energy difference between the sites
bias = 0.01
y_bias_threshold = deepest(lambda u: lower(u, 0.5, bias=bias))
y_bias_above = deepest(lambda u: lower(u, 0.6, bias=bias))
tiny = deepest(lambda u: lower(u, 0.5, bias=1e-6))
assert abs(tiny / (2e-6 / lam)**(1 / 3) - 1) < 0.01
linear = deepest(lambda u: lower(u, 0.6, bias=1e-4))
assert abs(linear / (1e-4 / (1.2 - lam)) - 1) < 0.01

# Symmetric mode q that modulates the coupling
relaxation = 0.02


def with_symmetric_mode(point, V_bare):
    y, q = point
    return relaxation * q**2 + float(lower(y, V_bare + 2 * relaxation * q))


V_bare_threshold = lam / 2 - 2 * relaxation
settings = {"xatol": 1e-8, "fatol": 1e-15, "maxiter": 2000}
below = minimize(with_symmetric_mode, [0.3, 0.9], args=(0.45,),
                 method="Nelder-Mead", options=settings).x
above = minimize(with_symmetric_mode, [0.3, 0.9], args=(0.47,),
                 method="Nelder-Mead", options=settings).x
assert abs(abs(below[0])
           - np.sqrt(1 - (0.45 / V_bare_threshold)**2)) < 1e-3
assert abs(above[0]) < 1e-3 and abs(above[1] - 1) < 1e-3

# Explicit bridge level between the sites
bridge_gap = 2.0


def bridge_matrix(y, hop):
    y = np.asarray(y, dtype=float)
    h = np.zeros(y.shape + (3, 3))
    h[..., 0, 0] = lam * (y - 1)**2 / 4
    h[..., 1, 1] = lam * (1 + y**2) / 4 + bridge_gap
    h[..., 2, 2] = lam * (y + 1)**2 / 4
    for i, j in ((0, 1), (1, 0), (1, 2), (2, 1)):
        h[..., i, j] = -hop
    return h


def bridge_lower(y, hop):
    return np.linalg.eigvalsh(bridge_matrix(y, hop))[..., 0]


hop_threshold = brentq(
    lambda t: curvature(lambda u: bridge_lower(u, t), 0.0), 0.5, 2.0)
bridge_levels, bridge_states = np.linalg.eigh(
    bridge_matrix(0.0, hop_threshold))
V_bridge = (bridge_levels[1] - bridge_levels[0]) / 2
bridge_share = bridge_states[1, 0]**2
assert abs(V_bridge - (1 - bridge_share) * lam / 2) < 1e-4
assert deepest(lambda u: bridge_lower(u, 0.98 * hop_threshold)) > 0.05
assert deepest(lambda u: bridge_lower(u, 1.02 * hop_threshold)) < 1e-3

# Numerical threshold of the basic model, located from curvature alone
V_threshold = brentq(
    lambda V: curvature(lambda u: lower(u, V), 0.0), 0.3, 0.8)
assert abs(V_threshold - lam / 2) < 1e-5
wavelength = const.h * const.c / (lam * const.e) * 1e9

print(f"reorganisation energy lam = {lam:.2f} eV")
print(f"threshold coupling from curvature = {V_threshold:.4f} eV")
print(f"light matching a gap of lam: {wavelength:.0f} nm")
print("columns: V/eV, y at minimum, minority charge share, bond order,")
print("         barrier/eV, vertical gap/eV, gain, centre curvature/eV")
for row in table:
    print("{:.2f} {:.3f} {:.3f} {:.3f} {:.5f} {:.3f} {:.3f} {:.3f}"
          .format(*row))
print(f"quartic coefficient at threshold = {quartic:.4f} eV")
print("three-mode minimum at V = 0.30 eV, y values:",
      " ".join(f"{value:.3f}" for value in mode_result))
print(f"temperature = {temperature:.2f} K, kT = {kT:.4f} eV")
print(f"barrier/kT at V = 0.20 eV: {barrier(0.2) / kT:.2f}")
print(f"barrier equals kT at V = {V_thermal:.3f} eV")
print(f"vibrational quantum = {quantum:.3f} eV")
print(f"tunnel splitting at V = 0.20 eV: {splitting:.3e} eV")
print(f"density becomes single-peaked at V = {V_quantum_fine:.3f} eV")
print(f"shift of that V on refining the grid = {grid_shift:.1e} eV")
print(f"site bias = {bias:.3f} eV")
print(f"biased pair, V = 0.50 eV: y = {y_bias_threshold:.3f}")
print(f"biased pair, V = 0.60 eV: y = {y_bias_above:.3f}")
print(f"symmetric-mode relaxation energy = {relaxation:.3f} eV")
print(f"bare threshold with that mode = {V_bare_threshold:.3f} eV")
print(f"bridge level above the sites = {bridge_gap:.2f} eV")
print(f"site-bridge coupling at threshold = {hop_threshold:.3f} eV")
print(f"bridge charge share at threshold = {bridge_share:.3f}")
print(f"half-gap threshold with bridge = {V_bridge:.3f} eV")
print("PASS")
```

Output:

```
reorganisation energy lam = 1.00 eV
threshold coupling from curvature = 0.5000 eV
light matching a gap of lam: 1240 nm
columns: V/eV, y at minimum, minority charge share, bond order,
         barrier/eV, vertical gap/eV, gain, centre curvature/eV
0.10 0.980 0.010 0.200 0.16000 1.000 5.000 -2.000
0.20 0.917 0.042 0.400 0.09000 1.000 2.500 -0.750
0.30 0.800 0.100 0.600 0.04000 1.000 1.667 -0.333
0.40 0.600 0.200 0.800 0.01000 1.000 1.250 -0.125
0.49 0.199 0.401 0.980 0.00010 1.000 1.020 -0.010
0.50 0.000 0.500 1.000 0.00000 1.000 1.000 0.000
0.60 0.000 0.500 1.000 0.00000 1.200 0.833 0.083
quartic coefficient at threshold = 0.0624 eV
three-mode minimum at V = 0.30 eV, y values: 0.800 0.800 0.800
temperature = 298.15 K, kT = 0.0257 eV
barrier/kT at V = 0.20 eV: 3.50
barrier equals kT at V = 0.340 eV
vibrational quantum = 0.050 eV
tunnel splitting at V = 0.20 eV: 1.887e-04 eV
density becomes single-peaked at V = 0.412 eV
shift of that V on refining the grid = 5.8e-14 eV
site bias = 0.010 eV
biased pair, V = 0.50 eV: y = 0.267
biased pair, V = 0.60 eV: y = 0.050
symmetric-mode relaxation energy = 0.020 eV
bare threshold with that mode = 0.460 eV
bridge level above the sites = 2.00 eV
site-bridge coupling at threshold = 1.042 eV
bridge charge share at threshold = 0.219
half-gap threshold with bridge = 0.390 eV
PASS
```
